# Why two coupled traps do not give two isolated Lorentzians: test program

```python
# Result under test: two traps with interaction energy U do not in general give
# the sum of their isolated Lorentzian noise spectra.
# n1, n2 = occupations (0 or 1); state index = n1 + 2*n2, i.e. 00, 10, 01, 11.
# W[final, initial] = rate matrix (1/s); dp/dt = W p.
# capture[i, n], emission[i, n] = rates of trap i when the OTHER trap holds n.
# eps = trap free energies relative to the channel Fermi level (eV).
# theta = share of U that slows capture; 1-theta speeds up emission.
# Signal x = a1*n1 + a2*n2 (+ a12*n1*n2), the current loss in nA.
# One-sided spectrum S(f) = 4 * integral_0^inf C(t) cos(2 pi f t) dt.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.special import k0

kB = const.k / const.e                              # eV/K
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # Gaussian e^2 in eV nm
N1 = np.array([0., 1., 0., 1.])
N2 = np.array([0., 0., 1., 1.])


def make_rates(eps, k, U, theta, kT):
    n = np.array([0., 1.])
    eps, k = np.array(eps)[:, None], np.array(k)[:, None]
    capture = k * np.exp(-eps / (2 * kT)) * np.exp(-theta * U * n / kT)
    emission = k * np.exp(eps / (2 * kT)) * np.exp((1 - theta) * U * n / kT)
    return capture, emission


def generator(capture, emission):
    W = np.zeros((4, 4))
    for n in (0, 1):
        W[1 + 2 * n, 2 * n] = capture[0, n]
        W[2 * n, 1 + 2 * n] = emission[0, n]
        W[n + 2, n] = capture[1, n]
        W[n, n + 2] = emission[1, n]
    return W - np.diag(W.sum(axis=0))


def stationary(W):
    A = W.copy()
    A[-1] = 1.0
    return np.linalg.solve(A, np.array([0., 0., 0., 1.]))


def modes(W, x, y=None):
    """Decay rates and weights of the correlation of x and y."""
    y = x if y is None else y
    root = np.sqrt(stationary(W))
    H = W * root[None, :] / root[:, None]
    assert np.allclose(H, H.T, rtol=1e-8, atol=1e-8)
    w, V = np.linalg.eigh((H + H.T) / 2)
    weights = (V.T @ (root * x)) * (V.T @ (root * y))
    return -w[:-1], weights[:-1]


def spectrum(W, f, x, y=None):
    lam, A = modes(W, x, y)
    omega = 2 * np.pi * np.atleast_1d(f)[:, None]
    return np.sum(4 * A * lam / (lam**2 + omega**2), axis=1)


def lorentzian(f, amplitude, c, e):
    lam = c + e
    return 4 * amplitude**2 * c * e / lam / (lam**2 + (2*np.pi*f)**2)


def isolated_sum(f, a, capture, emission, other=0):
    return sum(lorentzian(f, a[i], capture[i, other], emission[i, other])
               for i in (0, 1))


# ---------------- example: round model parameters ----------------
T, U, theta = 300.0, 0.050, 0.5
kT = kB * T
eps, prefactor = (-0.020, -0.040), (1000.0, 50.0)
a = np.array([6.0, 5.0])
x = a[0] * N1 + a[1] * N2
c, e = make_rates(eps, prefactor, U, theta, kT)
W = generator(c, e)
p = stationary(W)

# ---------------- equilibrium and moment equation ----------------
boltz = np.exp(-(eps[0]*N1 + eps[1]*N2 + U*N1*N2) / kT)
assert np.allclose(p, boltz / boltz.sum(), rtol=1e-10)
P1, P2 = p @ N1, p @ N2
cov = p @ (N1 * N2) - P1 * P2
assert np.isclose(cov, p[1] * p[2] * np.expm1(-U / kT), rtol=1e-9)
rng = np.random.default_rng(7)
trial = rng.dirichlet(np.ones(4))
dc, de = c[0, 1] - c[0, 0], e[0, 1] - e[0, 0]
drift = (c[0, 0] - (c[0, 0] + e[0, 0]) * (trial @ N1)
         + dc * (trial @ N2) - (dc + de) * (trial @ (N1*N2)))
assert np.isclose(N1 @ W @ trial, drift, rtol=1e-10)

# ---------------- spectrum from the correlation function ----------------
dt, count = 2e-5, 20001
step = expm(W * dt)
vector = p * (x - p @ x)
corr = np.empty(count)
for j in range(count):
    corr[j] = x @ vector
    vector = step @ vector
times = dt * np.arange(count)
for f in (1.0, 30.0, 300.0):
    direct = 4 * simpson(corr * np.cos(2*np.pi*f*times), x=times)
    assert np.isclose(direct, spectrum(W, f, x)[0], rtol=1e-4)

# ---------------- spectrum from a random trajectory ----------------
events = 600000
waits = rng.exponential(size=events).tolist()
choices = rng.random(events).tolist()
flip1 = [W[s ^ 1, s] for s in range(4)]
total = [-W[s, s] for s in range(4)]
state, now = 0, 0.0
jump_time, jump_size = np.empty(events), np.empty(events)
xs = x.tolist()
for j in range(events):
    now += waits[j] / total[state]
    new = state ^ (1 if choices[j] * total[state] < flip1[state] else 2)
    jump_time[j], jump_size[j] = now, xs[new] - xs[state]
    state = new
window = 0.5
segments = int(now / window)
keep = jump_time < segments * window
jt, jx = jump_time[keep], jump_size[keep]
segment = (jt / window).astype(int)


def trajectory_ratio(freqs, reference):
    ratios = []
    for f in freqs:                  # each f is a multiple of 1/window
        om = 2 * np.pi * f
        re = np.bincount(segment, jx * (np.cos(om*jt) - 1), segments)
        im = np.bincount(segment, -jx * np.sin(om*jt), segments)
        estimate = 2 * np.mean(re**2 + im**2) / (om**2 * window)
        ratios.append(estimate / reference(f))
    return np.mean(ratios)


low_f, high_f = np.arange(2., 21., 2.), np.arange(200., 219., 2.)
sim_low = trajectory_ratio(low_f, lambda f: spectrum(W, f, x)[0])
sim_high = trajectory_ratio(high_f, lambda f: spectrum(W, f, x)[0])
sim_iso = trajectory_ratio(low_f, lambda f: isolated_sum(f, a, c, e))
# finite windows bias by at most 2 percent; sampling adds about 1 percent
assert abs(sim_low - 1) < 0.06 and abs(sim_high - 1) < 0.06
assert sim_iso < 0.75

# ---------------- independent traps and non-additive signal ----------------
freq = np.logspace(-1, 5, 40)
c0, e0 = make_rates(eps, prefactor, 0.0, theta, kT)
W0 = generator(c0, e0)
assert np.allclose(spectrum(W0, freq, x), isolated_sum(freq, a, c0, e0),
                   rtol=1e-8)
lam_iso = c0[:, 0] + e0[:, 0]
q_iso = c0[:, 0] / lam_iso
v_iso = q_iso * (1 - q_iso)
a12 = 0.5
lam0, A0 = modes(W0, x + a12 * N1 * N2)
expected = {lam_iso[0]: (a[0] + a12*q_iso[1])**2 * v_iso[0],
            lam_iso[1]: (a[1] + a12*q_iso[0])**2 * v_iso[1],
            lam_iso.sum(): a12**2 * v_iso.prod()}
for rate, weight in expected.items():
    j = np.argmin(abs(lam0 - rate))
    assert np.isclose(lam0[j], rate, rtol=1e-8)
    assert np.isclose(A0[j], weight, rtol=1e-6)

# ---------------- kinetic coupling without interaction energy ----------------
ck, ek = c0.copy(), e0.copy()
ck[0, 1] *= 4
ek[0, 1] *= 4
Wk = generator(ck, ek)
pk = stationary(Wk)
var_k = pk @ x**2 - (pk @ x)**2
var_iso = np.sum(a**2 * v_iso)
assert np.isclose(var_k, var_iso, rtol=1e-9)
kinetic_ratio = spectrum(Wk, 300., x)[0] / isolated_sum(300., a, c0, e0)
assert abs(kinetic_ratio - 1) > 0.1
assert np.sum(modes(Wk, N1)[1] > 1e-4) >= 2

# ---------------- weak coupling, for several divisions of U ----------------
small = 1e-4
for th in (0.0, 0.3, 1.0):
    Ws = generator(*make_rates(eps, prefactor, small * kT, th, kT))
    for f in (1., 30., 500.):
        om = 2 * np.pi * f
        first_order = (-4 * small * v_iso.prod() * lam_iso.prod()
                       * lam_iso.sum() / np.prod(lam_iso**2 + om**2))
        assert np.isclose(spectrum(Ws, f, N1, N2)[0], first_order, rtol=2e-3)

# ---------------- high-frequency tail ----------------
flux = np.array([p[0]*c[0, 0] + p[2]*c[0, 1], p[0]*c[1, 0] + p[1]*c[1, 1]])
f_tail = 1e5
tail = 4 * np.sum(a**2 * flux) / (2*np.pi*f_tail)**2
assert np.isclose(spectrum(W, f_tail, x)[0], tail, rtol=1e-3)
cross_fall = spectrum(W, 1e5, N1, N2)[0] / spectrum(W, 1e4, N1, N2)[0]
assert np.isclose(cross_fall, 1e-4, rtol=0.05)


# ---------------- slow trap 2 followed by fast trap 1 ----------------
def slow_limit(f, capture, emission):
    relax = capture[0] + emission[0]
    q = capture[0] / relax
    cs = (1-q[0]) * capture[1, 0] + q[0] * capture[1, 1]
    es = (1-q[1]) * emission[1, 0] + q[1] * emission[1, 1]
    occ = cs / (cs + es)
    seen = a[1] + a[0] * (q[1] - q[0])
    fast = sum(w * lorentzian(f, a[0], capture[0, n], emission[0, n])
               for n, w in ((0, 1 - occ), (1, occ)))
    return lorentzian(f, seen, cs, es) + fast, seen, cs + es, q


cl, el = make_rates(eps, (1000., 0.005), U, theta, kT)
Wl = generator(cl, el)
for f in (1e-4, 1e-2, 1., 300.):
    assert np.isclose(spectrum(Wl, f, x)[0], slow_limit(f, cl, el)[0],
                      rtol=2e-3)
slow_S, seen, slow_rate, q = slow_limit(1.0, c, e)

# ---------------- electrostatic range of U ----------------
tox, z1, z2, rho = 3.0, 0.8, 1.0, 2.0             # nm
kox, ksi = 3.9, 11.7


def image_energy(r_channel, r_gate=-1.0, terms=3000):
    def inv(z):
        return 1 / np.hypot(rho, z)
    m = np.arange(1, terms + 1)
    product = r_channel * r_gate
    d, s = z1 - z2, z1 + z2
    g = inv(d) + np.sum(product**m * (inv(d-2*m*tox) + inv(d+2*m*tox)))
    m0 = np.arange(terms + 1)
    g += r_channel * np.sum(product**m0 * inv(s + 2*m0*tox))
    g += r_gate * np.sum(product**(m - 1) * inv(2*m*tox - s))
    return e2 / kox * g


U_metal = image_energy(-1.0)
U_silicon = image_energy((kox - ksi) / (kox + ksi))
n = np.arange(1, 61)
U_bessel = 4*e2/(kox*tox) * np.sum(np.sin(n*np.pi*z1/tox)
                                 * np.sin(n*np.pi*z2/tox)
                                 * k0(n*np.pi*rho/tox))
assert np.isclose(U_metal, U_bessel, rtol=1e-5)
assert U_metal < U < U_silicon


# ---------------- neglected effects ----------------
def ratio(U_=U, theta_=theta, T_=T, extra=0.0, f=1.0):
    cc, ee = make_rates(eps, prefactor, U_, theta_, kB * T_)
    return (spectrum(generator(cc, ee), f, x + extra*N1*N2)[0]
            / isolated_sum(f, a, cc, ee))


barrier, mass, field = 3.1, 0.4, 0.3              # eV, m_e, V/nm
current, VD, length, density = 1000., 0.05, 50., 0.05  # nA, V, nm, 1/nm^2
breakdown = 1.0                                   # V/nm, rough


def kappa(z):
    return (np.sqrt(2*mass*const.m_e*(barrier-field*z)*const.e)
            / const.hbar * 1e-9)


to_channel = quad(kappa, 0, z2)[0]
to_gate = quad(kappa, z2, tox)[0]
gate_ratio = np.exp(-2 * (to_gate - to_channel))
distance = np.hypot(rho, z1 - z2)
trap_action = distance * quad(lambda s: kappa(z1 + s*(z2-z1)), 0, 1)[0]
trap_ratio = np.exp(-2 * (trap_action - to_channel))
thermal = 4 * const.k * T * current * 1e-9 / VD * 1e18
step_est = current / (density*length**2) * (1 - np.array([z1, z2])/tox)

# ---------------- printed results ----------------
print(f"T = {T:.0f} K, kT = {kT*1e3:.3f} meV, e^2 = {e2:.4f} eV nm")
print(f"oxide {tox} nm; depths {z1}, {z2} nm; lateral {rho} nm")
print(f"kappa oxide {kox}, silicon {ksi}; trap distance {distance:.3f} nm")
print(f"U perfectly conducting channel = {U_metal*1e3:.1f} meV")
print(f"U carrier-free silicon = {U_silicon*1e3:.1f} meV")
print(f"U chosen = {U*1e3:.1f} meV, U/kT = {U/kT:.3f}, theta = {theta}")
print(f"eps1, eps2 = {eps[0]*1e3:.0f}, {eps[1]*1e3:.0f} meV")
print(f"rate prefactors = {prefactor[0]:.0f}, {prefactor[1]:.0f} 1/s")
print(f"steps a1, a2 = {a[0]:.1f}, {a[1]:.1f} nA")
for i in (0, 1):
    for other in (0, 1):
        print(f"trap {i+1}, other={other}: capture {c[i,other]:.2f}, "
              f"emission {e[i,other]:.2f} 1/s")
print("p00, p10, p01, p11 =", " ".join(f"{v:.4f}" for v in p))
print(f"isolated occupancies = {q_iso[0]:.4f}, {q_iso[1]:.4f}")
print(f"coupled occupancies = {P1:.4f}, {P2:.4f}")
print(f"covariance = {cov:.4f}")
print(f"variance coupled = {p@x**2-(p@x)**2:.3f} nA^2")
print(f"variance isolated sum = {var_iso:.3f} nA^2")
print(f"isolated rates = {lam_iso[0]:.2f}, {lam_iso[1]:.2f} 1/s")
print(f"isolated weights = {a[0]**2*v_iso[0]:.4f}, "
      f"{a[1]**2*v_iso[1]:.4f} nA^2")
for rate, weight in sorted(zip(*modes(W, x))):
    print(f"coupled mode: {rate:.2f} 1/s, weight {weight:.5f} nA^2")
for f in (1., 10., 100., 1000., 10000.):
    S, I = spectrum(W, f, x)[0], isolated_sum(f, a, c, e)
    print(f"f={f:.0f} Hz: S={S:.4e}, sum={I:.4e} nA^2/Hz, ratio={S/I:.4f}")
for f in (1., 10000.):
    s11 = a[0]**2 * spectrum(W, f, N1)[0]
    s22 = a[1]**2 * spectrum(W, f, N2)[0]
    s12 = 2 * a[0] * a[1] * spectrum(W, f, N1, N2)[0]
    print(f"parts {f:.0f} Hz: {s11:.3e}, {s22:.3e}, cross {s12:.3e} nA^2/Hz")
print(f"fast-trap occupancy, slow empty/full = {q[0]:.4f}, {q[1]:.4f}")
print(f"slow-limit apparent step = {seen:.3f} nA, rate = {slow_rate:.2f} 1/s")
print(f"slow-limit S at 1 Hz = {slow_S:.4e} nA^2/Hz")
print(f"capture fluxes = {flux[0]:.2f}, {flux[1]:.2f} 1/s")
print(f"trajectory/theory, 2-20 Hz = {sim_low:.3f}")
print(f"trajectory/theory, 200-218 Hz = {sim_high:.3f}")
print(f"trajectory/isolated sum, 2-20 Hz = {sim_iso:.3f}")
print(f"kinetic-only (x4) ratio at 300 Hz = {kinetic_ratio:.4f}")
print(f"1 Hz ratio at U limits = {ratio(U_metal):.3f}, {ratio(U_silicon):.3f}")
print(f"1 Hz ratio, theta 0 and 1 = {ratio(theta_=0):.3f}, "
      f"{ratio(theta_=1):.3f}")
print(f"1 Hz ratio at 400 K, fixed prefactors = {ratio(T_=400):.3f}")
print(f"1 Hz ratio with a12 = {a12} nA: {ratio(extra=a12):.3f}")
print(f"rough barrier {barrier} eV, tunnelling mass {mass} m_e")
print(f"gate/channel WKB factor, trap 2 = {gate_ratio:.2e}")
print(f"trap-trap/channel WKB factor = {trap_ratio:.2e}")
print(f"oxide field = {field*10:.1f} MV/cm, "
      f"rough breakdown fraction = {field/breakdown:.2f}")
print(f"current {current:.0f} nA, VD {VD*1e3:.0f} mV, W=L={length:.0f} nm")
print(f"channel density = {density*1e14:.1e} cm^-2")
print(f"number-loss step estimates = {step_est[0]:.2f}, {step_est[1]:.2f} nA")
print(f"thermal noise = {thermal:.3e} nA^2/Hz")
print(f"channel drop over trap spacing = {VD*rho/length*1e3:.1f} mV")
print("all tests passed")
```

It prints:

```
T = 300 K, kT = 25.852 meV, e^2 = 1.4400 eV nm
oxide 3.0 nm; depths 0.8, 1.0 nm; lateral 2.0 nm
kappa oxide 3.9, silicon 11.7; trap distance 2.010 nm
U perfectly conducting channel = 36.0 meV
U carrier-free silicon = 74.1 meV
U chosen = 50.0 meV, U/kT = 1.934, theta = 0.5
eps1, eps2 = -20, -40 meV
rate prefactors = 1000, 50 1/s
steps a1, a2 = 6.0, 5.0 nA
trap 1, other=0: capture 1472.29, emission 679.22 1/s
trap 1, other=1: capture 559.77, emission 1786.44 1/s
trap 2, other=0: capture 108.38, emission 23.07 1/s
trap 2, other=1: capture 41.21, emission 60.67 1/s
p00, p10, p01, p11 = 0.1071 0.2321 0.5031 0.1577
isolated occupancies = 0.6843, 0.8245
coupled occupancies = 0.3898, 0.6608
covariance = -0.0999
variance coupled = 8.172 nA^2
variance isolated sum = 11.394 nA^2
isolated rates = 2151.50, 131.45 1/s
isolated weights = 7.7771, 3.6172 nA^2
coupled mode: 93.42 1/s, weight 1.09361 nA^2
coupled mode: 2227.89 1/s, weight 4.48027 nA^2
coupled mode: 2409.73 1/s, weight 2.59798 nA^2
f=1 Hz: S=5.8973e-02, sum=1.2428e-01 nA^2/Hz, ratio=0.4745
f=10 Hz: S=4.4589e-02, sum=1.0405e-01 nA^2/Hz, ratio=0.4285
f=100 Hz: S=1.2502e-02, sum=1.7938e-02 nA^2/Hz, ratio=0.6969
f=1000 Hz: S=1.4617e-03, sum=1.5656e-03 nA^2/Hz, ratio=0.9337
f=10000 Hz: S=1.6538e-05, sum=1.7415e-05 nA^2/Hz, ratio=0.9496
parts 1 Hz: 8.627e-02, 2.388e-01, cross -2.660e-01 nA^2/Hz
parts 10000 Hz: 1.600e-05, 5.363e-07, cross -7.705e-10 nA^2/Hz
fast-trap occupancy, slow empty/full = 0.6843, 0.2386
slow-limit apparent step = 2.326 nA, rate = 94.45 1/s
slow-limit S at 1 Hz = 6.3388e-02 nA^2/Hz
capture fluxes = 439.30, 21.17 1/s
trajectory/theory, 2-20 Hz = 0.993
trajectory/theory, 200-218 Hz = 1.014
trajectory/isolated sum, 2-20 Hz = 0.427
kinetic-only (x4) ratio at 300 Hz = 0.5535
1 Hz ratio at U limits = 0.683, 0.255
1 Hz ratio, theta 0 and 1 = 0.286, 0.731
1 Hz ratio at 400 K, fixed prefactors = 0.545
1 Hz ratio with a12 = 0.5 nA: 0.525
rough barrier 3.1 eV, tunnelling mass 0.4 m_e
gate/channel WKB factor, trap 2 = 8.69e-05
trap-trap/channel WKB factor = 2.08e-05
oxide field = 3.0 MV/cm, rough breakdown fraction = 0.30
current 1000 nA, VD 50 mV, W=L=50 nm
channel density = 5.0e+12 cm^-2
number-loss step estimates = 5.87, 5.33 nA
thermal noise = 3.314e-07 nA^2/Hz
channel drop over trap spacing = 2.0 mV
all tests passed
```
